# Henry's function by stable quadrature, and Ohshima's formula within one percent: test program

```python
# Result under test: Henry's function for the electrophoretic mobility
#   mobility = (2 eps zeta / (3 eta)) f(x),  x = kappa * a,
#   f(x) = 1 + (1/4) int_0^inf s exp(-s) (2+s/x)/(1+s/x)^5 ds,
# and Ohshima's closed approximation to f is within 1 percent for all x > 0.
# a: sphere radius, 1/kappa: Debye length, zeta: potential at the slip plane,
# eps: permittivity of the liquid, eta: its viscosity.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.special import exp1


def henry_excess(x, step=0.2):
    """f(x) - 1 by the trapezoidal rule in y = ln s (positive terms only)."""
    x = np.atleast_1d(np.asarray(x, dtype=float))
    low = np.log(min(x.min(), 1.0)) - 20.0
    y = np.arange(low, np.log(60.0) + step, step)
    s = np.exp(y)[None, :]
    r = s / x[:, None]
    terms = 0.25 * s**2 * np.exp(-s) * (2 + r) / (1 + r)**5
    return step * terms.sum(axis=1)


def henry(x):
    return 1.0 + henry_excess(x)


def ohshima_excess(x):
    x = np.asarray(x, dtype=float)
    return 0.5 / (1 + 2.5 / (x * (1 + 2 * np.exp(-x))))**3


def henry_reference_excess(x):
    """High-precision closed form with exponential integrals."""
    z = mp.mpf(float(x))
    combo = 5 * mp.expint(7, z) - 2 * mp.expint(5, z)
    return mp.mpf(1) / 2 - mp.mpf(3) / 2 * mp.exp(z) * combo


def polynomial_form(x):
    """Algebraically equal form, evaluated naively in double precision."""
    poly = 1 + x**2/16 - 5*x**3/48 - x**4/96 + x**5/96
    return poly + (x**4/8 - x**6/96) * np.exp(x) * exp1(x)


def reciprocal_theorem_value(x):
    """Particle force plus drag by the charged liquid, angles done numerically."""
    c, weight = np.polynomial.legendre.leggauss(8)

    def radial(r):
        field_r = c * (1 - r**-3)
        flow_r = c * (1.5 / r - 0.5 / r**3)
        sin2 = 1 - c**2
        tangential = sin2 * (1 + 0.5 / r**3) * (0.75 / r + 0.25 / r**3)
        mean = 0.5 * np.sum(weight * (field_r * flow_r + tangential))
        return r * np.exp(-x * (r - 1)) * mean
    drag = quad(radial, 1, 1 + 45 / x, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return 1 + x - x**2 * drag


def full_model(x, y0, drag_cation, drag_anion):
    """Effective f from the full transport equations, 2:1 electrolyte.
    y0 = e zeta/kT; lengths in a; potential and flow are divided by y0.
    Unknowns: potential, cation and anion driving functions, flow function
    H and vorticity function W, each followed by its radial derivative."""
    outer = 1 + 18 / x

    def rhs(s, v):
        Y, Yp, C, Cp, A, Ap, H, Hp, W, Wp = v
        y = y0 * Y
        Ypp = -2*Yp/s - x**2/3 * (np.expm1(-2*y) - np.expm1(y)) / y0
        Cpp = (-2*Cp/s + 2*C/s**2
               + y0*Yp*(2*Cp - 2*drag_cation*y0*H/s))
        App = (-2*Ap/s + 2*A/s**2
               + y0*Yp*(-Ap - 2*drag_anion*y0*H/s))
        Hpp = W - 2*Hp/s + 2*H/s**2
        push = (2*np.exp(-2*y)*C + np.exp(y)*A) / 3
        Wpp = -2*Wp/s + 2*W/s**2 - x**2*Yp*push/s
        return np.vstack([Yp, Ypp, Cp, Cpp, Ap, App, Hp, Hpp, Wp, Wpp])

    def boundary(p, q):
        return np.array([
            p[0] - 1, p[3], p[5], p[6], p[7],
            q[1] + (x + 1/outer)*q[0],
            q[3] + 2*q[2]/outer - 3, q[5] + 2*q[4]/outer - 3,
            q[8], q[9]])

    s = 1 + (outer - 1) * np.linspace(0, 1, 250)**2
    guess = np.zeros((10, s.size))
    guess[0] = np.exp(-x*(s - 1)) / s
    guess[1] = -guess[0] * (x + 1/s)
    guess[2] = guess[4] = s + 0.5/s**2
    guess[3] = guess[5] = 1 - 1/s**3
    sol = solve_bvp(rhs, boundary, s, guess, tol=1e-7, max_nodes=20000)
    assert sol.success, sol.message
    H, Hp = sol.y[6, -1], sol.y[7, -1]
    return 1.5 * 2 * (Hp + 2*H/outer) / 3


mp.mp.dps = 120

# --- quadrature against high-precision exponential integrals
ratios = 10.0**np.arange(-5, 5.01, 0.5)
reference = [henry_reference_excess(x) for x in ratios]
quad_error = {}
for step in (0.8, 0.4, 0.2):
    # one call per ratio, so each gets its own node range
    quad_error[step] = max(
        abs(float(mp.mpf(float(henry_excess(x, step)[0])) / ref - 1))
        for x, ref in zip(ratios, reference))
assert quad_error[0.2] < 1e-12
assert quad_error[0.4] < 1e-2 * quad_error[0.8]
print("Largest relative error of f-1 at sampled kappa*a from 1e-5 to 1e5:")
for step, err in quad_error.items():
    print(f"  trapezoidal step {step:.1f}: {err:.1e}")

# --- loss of digits in the polynomial form
print("Absolute error of the polynomial form in double precision:")
for x in (10.0, 100.0, 500.0):
    err = abs(polynomial_form(x) - float(1 + henry_reference_excess(x)))
    print(f"  kappa*a = {x:.0f}: {err:.1e}")
large = np.linspace(400, 600, 21)
assert np.max(np.abs(polynomial_form(large) - henry(large))) > 1e-6
assert abs(polynomial_form(1.0) - henry(1.0)[0]) < 1e-12

# --- the physics behind f: reciprocal theorem and direct flow solution
for x in (0.3, 4.0, 30.0):
    assert abs(reciprocal_theorem_value(x) - henry(x)[0]) < 1e-8
print("Direct flow solution at vanishing zeta, and quadrature (f):")
for x in (1.0, 4.0, 15.0):
    direct = full_model(x, 1e-6, 0.6, 0.3)
    assert abs(direct / henry(x)[0] - 1) < 1e-4
    print(f"  kappa*a = {x:.0f}: {direct:.6f}, {henry(x)[0]:.6f}")

# --- table
print("kappa*a, f by quadrature, f Ohshima, error of Ohshima in percent:")
for x in (0.01, 0.1, 1.0, 10.0, 100.0, 1000.0):
    f, fo = henry(x)[0], 1 + float(ohshima_excess(x))
    print(f"  {x:g}, {f:.6f}, {fo:.6f}, {100*(fo/f - 1):+.3f}")
small_ratio = float(ohshima_excess(0.01)) / henry_excess(0.01)[0]
print(f"Ohshima f-1 over true f-1 at kappa*a = 0.01: {small_ratio:.3f}")

# --- one-percent certificate for every positive x
x_low, x_high = 0.1, 1000.0
log_x = np.linspace(np.log(x_low), np.log(x_high), 9212)
grid_step = log_x[1] - log_x[0]
x = np.exp(log_x)
f, fo = henry(x), 1 + ohshima_excess(x)
assert np.all(np.diff(f) > 0) and np.all(np.diff(fo) > 0)
assert np.all(f - 1 <= x**2 / 16) and np.all(f >= 1.5 - 4.5 / x)
r_top = (-37 + np.sqrt(1945)) / 32
slope_f = r_top * (9 + 4*r_top) / (4 * (1 + r_top)**6)
slope_o = 81 / 512
assert np.max(np.diff(f)) / grid_step <= slope_f
assert np.max(np.diff(fo)) / grid_step <= slope_o
pad = max(slope_f, slope_o) * grid_step / 2
log_ratio = np.log(fo / f)
bound_under = 1 - np.exp(log_ratio.min() - pad)
bound_over = np.exp(log_ratio.max() + pad) - 1
tail_low = max(x_low**2 / 16, 0.5 * (1.2 * x_low)**3)
tail_high = (4.5 / x_high) / (1.5 - 4.5 / x_high)
assert max(bound_under, bound_over, tail_low, tail_high) < 0.01
error = fo / f - 1
turn = np.where(np.diff(error)[:-1] * np.diff(error)[1:] < 0)[0] + 1
print("Turning points of Ohshima's error (kappa*a, percent):")
for i in turn:
    print(f"  {x[i]:.3f}, {100*error[i]:+.4f}")
print(f"Slope bounds in ln(kappa*a): {slope_f:.4f} (f), {slope_o:.4f} (Ohshima)")
print(f"Grid: {x.size} points, step {grid_step:.5f}, allowance {100*pad:.4f} %")
print(f"Certified underestimate below {100*bound_under:.4f} %")
print(f"Certified overestimate below {100*bound_over:.4f} %")
print(f"Tail bounds: {100*tail_low:.4f} % (x<0.1), {100*tail_high:.4f} % (x>1000)")

# --- worked example: CaF2 particles in water saturated with CaF2
temperature = 298.15       # K
eps_r = 78.4               # rough, water
viscosity = 0.89e-3        # Pa s, rough, water
solubility = 0.2           # mol/m^3 = mmol/L, rough, CaF2
radius = 50e-9             # m
mobility = 1.0e-8          # m^2/(V s), rough
diff_ca, diff_f = 0.8e-9, 1.5e-9   # m^2/s, rough
eps = eps_r * const.epsilon_0
thermal = const.k * temperature / const.e


def kappa_of(ionic_strength):
    number = 2 * ionic_strength * const.N_A
    return np.sqrt(const.e * number / (eps * thermal))


ionic = 0.5 * (4 * solubility + 2 * solubility)
kappa = kappa_of(ionic)
xa = kappa * radius
f_example = henry(xa)[0]
f_oh = 1 + float(ohshima_excess(xa))
base = 1.5 * viscosity * mobility / eps
zeta = base / f_example
print(f"Input: T {temperature} K, eps_r {eps_r}, viscosity {viscosity*1e3:.2f} mPa s")
print(f"Input: CaF2 solubility {solubility} mmol/L, radius {radius*1e9:.0f} nm")
print(f"Input: mobility {mobility*1e4:.1e} cm2/(V s)")
print(f"Input: diffusion Ca {diff_ca*1e4:.1e}, F {diff_f*1e4:.1e} cm2/s")
print(f"Ionic strength {ionic:.2f} mmol/L, Debye length {1e9/kappa:.2f} nm")
print(f"kappa*a {xa:.3f}, f {f_example:.5f}, f Ohshima {f_oh:.5f}")
print(f"Zeta by quadrature {zeta*1e3:.2f} mV, by Ohshima {base/f_oh*1e3:.2f} mV")
print(f"Zeta by Hueckel {base*1e3:.2f} mV, by Smoluchowski {base/1.5*1e3:.2f} mV")

# --- size of what the model neglects, for a positive particle
# (in a 2:1 electrolyte the correction for a negative one differs greatly)
drag_ca = eps * thermal**2 / (viscosity * diff_ca)
drag_f = eps * thermal**2 / (viscosity * diff_f)
f_full = full_model(xa, zeta / thermal, drag_ca, drag_f)
zeta_full = base / f_full
for _ in range(5):
    previous = zeta_full
    zeta_full = base / full_model(xa, previous / thermal, drag_ca, drag_f)
assert abs(zeta_full / previous - 1) < 1e-5
print(f"e*zeta/kT {zeta/thermal:.3f}; full model f at this zeta {f_full:.5f}")
print(f"Full-model change of mobility, positive particle: {100*(f_full/f_example - 1):+.2f} %")
print(f"Zeta from the full model {zeta_full*1e3:.2f} mV")
zeta_small = base / henry(0.8 * xa)[0]
zeta_big = base / henry(1.2 * xa)[0]
print(f"Zeta for radius -20 %, +20 %: {zeta_small*1e3:.2f}, {zeta_big*1e3:.2f} mV")
background = 2.5e-3        # mol/m^3, rough, air-exposed water
zeta_bg = base / henry(kappa_of(ionic + background) * radius)[0]
print(f"Background ions {background*1e3:.1f} umol/L change zeta by "
      f"{100*(zeta_bg/zeta - 1):+.3f} %")
field = 1000.0             # V/m
print(f"Field {field/100:.0f} V/cm: drop over one radius {field*radius*1e3:.3f} mV")
density_excess = 2200.0    # kg/m^3, rough, CaF2 minus water
settling = 2 * density_excess * const.g * radius**2 / (9 * viscosity)
print(f"Density excess {density_excess/1000:.1f} g/cm3: settling speed / "
      f"electrophoretic speed {settling/(mobility*field):.1e}")
print("every check passed")
```

It prints:

```
Largest relative error of f-1 at sampled kappa*a from 1e-5 to 1e5:
  trapezoidal step 0.8: 4.4e-04
  trapezoidal step 0.4: 3.9e-09
  trapezoidal step 0.2: 3.9e-15
Absolute error of the polynomial form in double precision:
  kappa*a = 10: 9.7e-14
  kappa*a = 100: 2.0e-08
  kappa*a = 500: 5.9e-05
Direct flow solution at vanishing zeta, and quadrature (f):
  kappa*a = 1: 1.026663, 1.026665
  kappa*a = 4: 1.132311, 1.132313
  kappa*a = 15: 1.306147, 1.306149
kappa*a, f by quadrature, f Ohshima, error of Ohshima in percent:
  0.01, 1.000006, 1.000001, -0.001
  0.1, 1.000545, 1.000516, -0.003
  1, 1.026665, 1.034407, +0.754
  10, 1.252772, 1.256014, +0.259
  100, 1.458449, 1.464300, +0.401
  1000, 1.495537, 1.496269, +0.049
Ohshima f-1 over true f-1 at kappa*a = 0.01: 0.133
Turning points of Ohshima's error (kappa*a, percent):
  0.900, +0.7680
  3.877, -0.9657
  24.216, +0.8096
Slope bounds in ln(kappa*a): 0.1648 (f), 0.1582 (Ohshima)
Grid: 9212 points, step 0.00100, allowance 0.0082 %
Certified underestimate below 0.9738 %
Certified overestimate below 0.8179 %
Tail bounds: 0.0864 % (x<0.1), 0.3009 % (x>1000)
Input: T 298.15 K, eps_r 78.4, viscosity 0.89 mPa s
Input: CaF2 solubility 0.2 mmol/L, radius 50 nm
Input: mobility 1.0e-04 cm2/(V s)
Input: diffusion Ca 8.0e-06, F 1.5e-05 cm2/s
Ionic strength 0.60 mmol/L, Debye length 12.41 nm
kappa*a 4.029, f 1.13315, f Ohshima 1.12225
Zeta by quadrature 16.97 mV, by Ohshima 17.14 mV
Zeta by Hueckel 19.23 mV, by Smoluchowski 12.82 mV
e*zeta/kT 0.661; full model f at this zeta 1.14945
Full-model change of mobility, positive particle: +1.44 %
Zeta from the full model 16.73 mV
Zeta for radius -20 %, +20 %: 17.35, 16.65 mV
Background ions 2.5 umol/L change zeta by -0.022 %
Field 10 V/cm: drop over one radius 0.050 mV
Density excess 2.2 g/cm3: settling speed / electrophoretic speed 1.3e-03
every check passed
```
